# Ionization of Nitrogen at Hexagonal and Cubic Sites in 4H-SiC

## Problem

Nitrogen donors in 4H-SiC occupy hexagonal (h) and cubic (k) lattice sites in equal numbers. Their binding energies, measured downward from the conduction-band edge, are $E_h=50$ meV and $E_k=92$ meV. What fraction of the donors on each type of site is ionized at $T=300$ K?

The two energies do not determine the answer, so the following data complete the problem.

- The total donor density is $N_D=10^{17}\ \mathrm{cm^{-3}}$, half on each type of site. There are no acceptors at first; a density $N_A<N_D$ is carried through the algebra for later use.
- The conduction band has three equivalent valleys. Each has a density-of-states mass $m=0.4\,m_e$, a round model value.
- A neutral donor is taken to hold one electron in a single orbital ground state, with two spin states. The degeneracy is therefore $g_h=g_k=2$, an assumption examined at the end.

Holes, higher conduction bands, orbitally excited donor states and interactions between donors are left out. Energies are in meV and densities in $\mathrm{cm^{-3}}$, the natural units here. The thermal energy is $k_BT=25.852$ meV.

## A tempting solution

To ionize a donor, an electron must be lifted through the energy $E_i$. The probability of finding it lifted is taken to be the Boltzmann factor:

$$
f_h = e^{-50/25.852}=0.1446,\qquad f_k=e^{-92/25.852}=0.0285 .
$$

On this account 14% of the hexagonal donors and 3% of the cubic donors are ionized, and the electron density is

$$
n=5\times10^{16}\,(0.1446+0.0285)=8.7\times10^{15}\ \mathrm{cm^{-3}} .
$$

## Where it fails

A Boltzmann factor gives the relative weight of *one* state against *one* other state. The bound electron does not face a single state at the band edge. It faces the whole conduction band, which offers many thermally accessible states per donor. How available these states are depends on the electron density already present, and that density must follow from charge neutrality. The tempting solution computes $n$ at the end but never lets it act on the donors.

The correct solution replaces the Boltzmann factor by a statement about the odds of ionization, $f_i/(1-f_i)$, and supplies the missing factor.

## Electrons in the band

Let $\mu$ be the chemical potential measured from the band edge. If $e^{\mu/k_BT}\ll1$, the Fermi function reduces to a Boltzmann factor. With three valleys, two spins and principal masses $m_1,m_2,m_3$,

$$
n=3\cdot2\;e^{\mu/k_BT}\prod_{j=1}^{3}\int_{-\infty}^{\infty}\frac{dk_j}{2\pi}\,
\exp\!\left(-\frac{\hbar^2k_j^2}{2m_jk_BT}\right).
$$

Since $\int e^{-ak^2}dk=\sqrt{\pi/a}$ with $a=\hbar^2/(2m_jk_BT)$, each factor is

$$
\frac{1}{2\pi}\sqrt{\frac{2\pi m_jk_BT}{\hbar^2}}=\sqrt{\frac{m_jk_BT}{2\pi\hbar^2}} .
$$

The masses enter through their product alone. With $m=(m_1m_2m_3)^{1/3}$,

$$
n=N_c\,e^{\mu/k_BT},\qquad
N_c=6\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}=1.9045\times10^{19}\ \mathrm{cm^{-3}} .
\tag{1}
$$

## Electrons on the donors

A donor on site $i$ exchanges electrons with the band. Its empty, ionized state has weight 1. Each of its $g_i$ one-electron states has energy $-E_i$ and weight $e^{(\mu+E_i)/k_BT}$. Repulsion makes a second electron at most weakly bound, so double occupation is dropped. The probability of the empty state is

$$
f_i=\frac{1}{1+g_i\,e^{(\mu+E_i)/k_BT}} .
$$

Equation (1) gives $e^{\mu/k_BT}=n/N_c$, so

$$
g_i\,e^{(\mu+E_i)/k_BT}=\frac{g_i n}{N_c}\,e^{E_i/k_BT}=\frac{n}{K_i},
\qquad K_i=\frac{N_c}{g_i}\,e^{-E_i/k_BT},
$$

and therefore

$$
f_i=\frac{K_i}{K_i+n},\qquad
\frac{f_i}{1-f_i}=\frac{K_i}{n}=\frac{N_c}{g_i n}\,e^{-E_i/k_BT}.
\tag{2}
$$

The density $K_i$ has a direct meaning: site $i$ is half ionized when $n=K_i$. The second relation locates the error. The Boltzmann factor must be multiplied by $N_c/(g_in)$, and the product is an odds, not a probability.

The numerical values are

$$
K_h=\frac{1.9045\times10^{19}}{2}\,(0.1446)=1.3765\times10^{18}\ \mathrm{cm^{-3}},
$$

$$
K_k=\frac{1.9045\times10^{19}}{2}\,(0.02848)=2.7116\times10^{17}\ \mathrm{cm^{-3}} .
$$

These show how inconsistent the tempting solution is. At its own density, $n=8.7\times10^{15}\ \mathrm{cm^{-3}}$, equation (2) gives fractions of 0.99 and 0.97. The donors would then carry a positive charge density of about $9.8\times10^{16}\ \mathrm{cm^{-3}}$ in units of the elementary charge, eleven times the negative charge in the band.

## Charge neutrality

Negative charge sits on band electrons and filled acceptors, positive charge on ionized donors:

$$
n+N_A=\frac{N_D}{2}\left(\frac{K_h}{K_h+n}+\frac{K_k}{K_k+n}\right).
\tag{3}
$$

For $n\ge0$ the left side rises from $N_A$ without limit, while the right side falls from $N_D$ towards zero. Because $N_A<N_D$, the two sides cross once, and there is one positive solution.

Multiply by $(n+K_h)(n+K_k)$, which is positive for $n>0$ and so adds no positive root:

$$
(n+N_A)(n+K_h)(n+K_k)=\frac{N_D}{2}\big[K_h(n+K_k)+K_k(n+K_h)\big].
$$

With $S=K_h+K_k$ and $P=K_hK_k$, the left side is

$$
(n+N_A)(n^2+Sn+P)=n^3+(S+N_A)n^2+(P+N_AS)n+N_AP,
$$

and the right side is $\tfrac12N_DSn+N_DP$. Collecting terms,

$$
n^3+(S+N_A)\,n^2+\left[P+\left(N_A-\tfrac12N_D\right)S\right]n-P\,(N_D-N_A)=0 .
\tag{4}
$$

Now set $N_A=0$ and $n=x\times10^{17}\ \mathrm{cm^{-3}}$. In this unit $K_h=13.765$, $K_k=2.7116$ and $N_D=1$, so $S=16.477$ and $P=37.326$. The linear coefficient is $37.326-\tfrac12(16.477)=29.0875$, and

$$
p(x)=x^3+16.477\,x^2+29.0875\,x-37.326=0 .
$$

Newton's method can start from complete ionization, $x=1$. There $p=9.24$ and $p'=3x^2+32.954x+29.0875=65.04$, so the next value is $x=1-0.142=0.858$. At that point $p=0.392$ and $p'=59.6$, which gives $x=0.858-0.0066=0.8514$. A further step does not change these digits. Hence

$$
n=8.514\times10^{16}\ \mathrm{cm^{-3}},
$$

$$
f_h=\frac{13.765}{13.765+0.8514}=0.942,\qquad
f_k=\frac{2.7116}{2.7116+0.8514}=0.761 .
$$

**For the stated doping and model, 94% of the hexagonal donors and 76% of the cubic donors are ionized.** Their mean, 0.851, equals $n/N_D$, as neutrality requires when $N_A=0$.

The missing factor is $N_c/(2n)=1/(2\times0.00447)\approx112$. It turns the small Boltzmann factor 0.1446 into odds of about 16 to 1. Ionization is nearly complete on the hexagonal sites although $E_h$ is almost twice $k_BT$, because the band offers so many states per donor. Of the donors that remain neutral, 80% are on cubic sites.

## What the energy difference fixes

Dividing the odds in equation (2) for the two sites removes $n$ and $N_c$:

$$
\frac{f_h/(1-f_h)}{f_k/(1-f_k)}=\frac{K_h}{K_k}
=\frac{g_k}{g_h}\,e^{(E_k-E_h)/k_BT}=5.08
\quad\text{for } g_h=g_k .
\tag{5}
$$

Within the model this ratio does not depend on doping, compensation or band mass. The tempting solution assigns the factor 5.08 to the fractions themselves, whose actual ratio is $0.942/0.761=1.24$.

Two limits show how the fractions vary with doping when $N_A=0$. For $N_D\ll K_k$ nearly all donors are ionized, $n\simeq N_D$, and

$$
f_i\simeq1-\frac{N_D}{K_i}.
$$

At $N_D=10^{15}\ \mathrm{cm^{-3}}$ this gives 0.9993 and 0.9963, in agreement with the full solution. The site difference has almost vanished.

In the opposite limit, $n\gg K_h$, equation (2) gives $f_i\simeq K_i/n$, and the ratio of the fractions does approach 5.08. The model cannot be trusted that far. The limit needs densities well above $K_h\approx1.4\times10^{18}\ \mathrm{cm^{-3}}$, where neither isolated donors nor Boltzmann statistics can be taken for granted. At $N_D=10^{18}\ \mathrm{cm^{-3}}$ the model gives 0.72 and 0.34, a ratio of 2.1, still far from the limit.

## Compensation

Filled acceptors raise the left side of equation (3) at every $n$, so the crossing moves to smaller $n$. By equation (2) both fractions then rise. For $N_A=10^{16}\ \mathrm{cm^{-3}}$,

$$
n=7.64\times10^{16}\ \mathrm{cm^{-3}},\qquad f_h=0.947,\qquad f_k=0.780 .
$$

There are fewer free electrons but more ionized donors, because some donor electrons have gone to the acceptors. The mean ionized fraction is

$$
\frac{f_h+f_k}{2}=\frac{n+N_A}{N_D}=0.864,
$$

whereas $n/N_D=0.764$. Reading $n/N_D$ as the ionized fraction would put the change in the wrong direction.

## How firm the numbers are

**Statistics.** The first correction to equation (1) comes from expanding the Fermi function in $z=e^{\mu/k_BT}$: $n/N_c=z-z^2/2^{3/2}+\dots$. The factor $2^{-3/2}$ arises because the second term has twice the exponent in a three-dimensional Gaussian integral. With $z\approx0.0045$ the relative correction is 0.16%. An independent solution for $\mu$, with Fermi–Dirac integration and an explicit sum over donor states, changes neither fraction by more than 0.0003. Allowing a second electron bound by 10 meV changes them by at most 0.0005.

**Degeneracy.** This matters far more. A donor ground orbital can be built from any of three valleys, which gives six spin-valley states. Suppose that the lowest two form a valley singlet and the other four lie higher by $\Delta_i$. Their weights add up to an effective degeneracy

$$
g_i=2+4e^{-\Delta_i/k_BT},
$$

which lies between 2 (large splitting) and 6 (no splitting). The value 2 used above therefore requires splittings well above $k_BT$. Splittings of 7.6 meV on the hexagonal and 45.5 meV on the cubic sites, the values reported from infrared absorption for nitrogen in 4H-SiC, give $g_h\approx5.0$ and $g_k\approx2.7$, and the fractions become 0.87 and 0.72. The hexagonal splitting is well below $k_BT$, so $g_h=2$ is a simplification that the real material does not satisfy at 300 K.

Raising $g_h$ lowers $K_h$ and hence the right side of equation (3), so $n$ falls and $f_k$ rises. Since $f_h=2(n+N_A)/N_D-f_k$, the fraction $f_h$ must fall. The same argument holds with the sites exchanged. Each fraction therefore has its extremes where one degeneracy is 2 and the other is 6. For the uncompensated case,

$$
f_h\approx0.85\ \text{to}\ 0.95,\qquad f_k\approx0.55\ \text{to}\ 0.77 .
$$

Solutions with explicit splittings from 0 to 100 meV on each site were tested against the unrounded ranges and stay within them to the accuracy of Boltzmann statistics. The ratio in equation (5) then varies between $5.08/3\approx1.7$ and $3\times5.08\approx15$. It stays above 1, so the hexagonal donors remain the more fully ionized.

The ranges cover the degeneracy alone. A different band mass changes both $K_i$ in proportion to $m^{3/2}$, and the omitted effects differ greatly in size. Higher conduction bands raise the $K_i$ only slightly: a second band of equal mass 120 meV higher changes the fractions by at most 0.002. Orbitally excited donor states lower the $K_i$. A hydrogenic $n=2$ shell (dielectric constant about 9.8, binding 14 meV, 24 spin-valley states), counted in full, would turn 0.94 and 0.76 into 0.82 and 0.69; this is an upper estimate for that shell, since levels bound by less than $k_BT$ should not be counted at full weight. Screening acts the other way. The Debye length at this density is about 13 nm, and static screening lowers a hydrogenic ground-state binding by roughly 10 meV; a lowering of 5 to 10 meV on both sites raises $f_k$ from 0.76 to between 0.79 and 0.82. The fractions can therefore lie outside these ranges. The values 94% and 76% belong to this temperature, doping and band mass and to a spin-doublet ground state; they are not constants of the material. The numerical output below lists the values for the main model and the degeneracy ranges.

## Values computed for the example and the checks

```
temperature: 300 K, kT = 25.852 meV
binding energies h, k: 50, 92 meV
valleys: 3, mass per valley: 0.4 electron masses
N_c from formula: 1.9045e+19 cm^-3
N_c from momentum integrals: 1.9045e+19 cm^-3
Boltzmann factors exp(-E/kT) h, k: 0.1446, 0.02848
K_h, K_k (g=2): 1.3765e+18, 2.7116e+17 cm^-3
Main case: N_D = 1e+17 cm^-3, N_A = 0, g = 2
cubic coefficients, n in 1e17 cm^-3: 1.0000, 16.4770, 29.0875, -37.3260
electron density n: 8.5140e+16 cm^-3
n/N_c: 0.00447
mu from band edge (Boltzmann): -139.87 meV
ionized fraction h: 0.9418
ionized fraction k: 0.7610
mean ionized fraction: 0.8514
ionized donors h, k: 4.7088e+16, 3.8052e+16 cm^-3
share of neutral donors on k sites: 0.8040
odds ratio h/k, exp((E_k-E_h)/kT): 5.0766
Independent Fermi-Dirac and microstate solution
n: 8.5123e+16 cm^-3, mu: -139.83 meV
fractions h, k: 0.9417, 0.7608
odds ratio h/k: 5.0766
largest change of a fraction by second electron bound by 10 meV: 0.00043
Compensated case: N_A = 1e+16 cm^-3
n: 7.6382e+16 cm^-3, fractions h, k: 0.9474, 0.7802
mean fraction: 0.8638, n/N_D: 0.7638
Doping series, N_A = 0: N_D, n (cm^-3), f_h, f_k, formula error
  1e+15  9.9780e+14  0.9993  0.9963  0.00000
  1e+16  9.7904e+15  0.9929  0.9652  0.00001
  1e+17  8.5140e+16  0.9418  0.7610  0.00025
  1e+18  5.3017e+17  0.7219  0.3384  0.00157
Main case with effective degeneracies between 2 and 6
range of f_h: 0.8500 (g_h=6, g_k=2) to 0.9485 (g_h=2, g_k=6)
range of f_k: 0.5472 (g_h=2, g_k=6) to 0.7700 (g_h=6, g_k=2)
g_h=g_k=6: n = 7.1241e+16 cm^-3, fractions h, k: 0.8656, 0.5592
```
